# Polarizability of a one-dimensional delta well from the Sternheimer equation: a numerical check

```python
"""Polarizability of one electron in the 1D well -delta(x), atomic units.

Result under test: with H0 = -(1/2) d2/dx2 - delta(x), psi0 = exp(-|x|),
E0 = -1/2 and the perturbation F*x (electron charge -1, field F along +x),
the first-order function per unit field is
    psi1 = -(1/2) x (1+|x|) exp(-|x|),
and E = E0 - (1/2) alpha F^2 + ... with alpha = 5/4.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants

# --- Symbolic check of the differential equation, matching and energy ---
x = sp.symbols("x", real=True)
psi0_right, psi0_left = sp.exp(-x), sp.exp(x)
psi1_right = -x * (1 + x) * sp.exp(-x) / 2
psi1_left = -x * (1 - x) * sp.exp(x) / 2
for f0, f1 in ((psi0_right, psi1_right), (psi0_left, psi1_left)):
    residual = -sp.diff(f1, x, 2) / 2 + f1 / 2 + x * f0
    assert sp.simplify(residual) == 0
assert psi1_right.subs(x, 0) == psi1_left.subs(x, 0)
slope_jump = (sp.diff(psi1_right, x) - sp.diff(psi1_left, x)).subs(x, 0)
assert sp.simplify(slope_jump + 2 * psi1_right.subs(x, 0)) == 0


def whole_line(right, left):
    """Integral over the line of a function given separately on each side."""
    return sp.simplify(
        sp.integrate(sp.expand(right), (x, 0, sp.oo))
        + sp.integrate(sp.expand(left.subs(x, -x)), (x, 0, sp.oo)))


norm0 = whole_line(psi0_right**2, psi0_left**2)
overlap = whole_line(psi0_right * psi1_right, psi0_left * psi1_left)
mean_x2 = whole_line(x**2 * psi0_right**2, x**2 * psi0_left**2)
energy2 = whole_line(x * psi0_right * psi1_right, x * psi0_left * psi1_left)
alpha = -2 * energy2
assert norm0 == 1 and overlap == 0
assert alpha == sp.Rational(5, 4)
alpha_value = float(alpha)

# --- Grid solution; the delta is -1/h on the central point ---
half_box, h = 16.0, 0.02
n_side = int(round(half_box / h)) - 1
grid = h * np.arange(-n_side, n_side + 1)
diagonal = np.full(grid.size, 1 / h**2)
diagonal[n_side] -= 1 / h
off_diagonal = np.full(grid.size - 1, -0.5 / h**2)
levels, vectors = eigh_tridiagonal(diagonal, off_diagonal,
                                   select="i", select_range=(0, 1))
assert levels[0] < 0 < levels[1]          # exactly one bound level
assert abs(levels[0] + 0.5) < 2e-4        # grid error is of order h^2
ground = vectors[:, 0] * np.sign(vectors[n_side, 0])
psi0_grid = ground / np.sqrt(h)
assert np.max(np.abs(psi0_grid - np.exp(-np.abs(grid)))) < 5e-4

# The projector on the ground state removes the singularity of H0 - E0.
operator = (np.diag(diagonal - levels[0]) + np.diag(off_diagonal, 1)
            + np.diag(off_diagonal, -1) + np.outer(ground, ground))
psi1_grid = np.linalg.solve(operator, -grid * psi0_grid)
psi1_formula = -0.5 * grid * (1 + np.abs(grid)) * np.exp(-np.abs(grid))
psi1_error = np.max(np.abs(psi1_grid - psi1_formula))
assert psi1_error < 1e-3                  # grid error is of order h^2
alpha_grid = -2 * h * np.sum(psi0_grid * grid * psi1_grid)
assert abs(alpha_grid - alpha_value) < 2e-3

# Induced dipole from direct diagonalization in a weak field
weak_field = 0.001
_, perturbed = eigh_tridiagonal(diagonal + weak_field * grid, off_diagonal,
                                select="i", select_range=(0, 0))
alpha_dipole = -np.sum(grid * perturbed[:, 0]**2) / weak_field
assert abs(alpha_dipole - alpha_value) < 2e-3

# --- Sum over the odd continuum states sin(kx)/sqrt(pi), k = tan(theta) ---
nodes, weights = np.polynomial.legendre.leggauss(30)
theta = (nodes + 1) * np.pi / 4
k_values = np.tan(theta)
k_weights = weights * np.pi / 4 * (1 + k_values**2)


def matrix_element(k):
    """<k|x|psi0> by quadrature."""
    value = quad(lambda r: r * np.exp(-r), 0, 40, weight="sin", wvar=k,
                 limit=200)[0]
    return 2 * value / np.sqrt(np.pi)


elements = np.array([matrix_element(k) for k in k_values])
elements_formula = 4 * k_values / (np.sqrt(np.pi) * (1 + k_values**2)**2)
assert np.max(np.abs(elements - elements_formula)) < 1e-7
closure = np.sum(k_weights * elements**2)
alpha_continuum = 2 * np.sum(k_weights * elements**2
                             / ((1 + k_values**2) / 2))
assert abs(closure - float(mean_x2)) < 1e-6
assert abs(alpha_continuum - alpha_value) < 1e-6
smallest_gap = 0.5
alpha_bound = 2 * float(mean_x2) / smallest_gap
assert alpha_continuum < alpha_bound

# --- Exact resonance in a finite field from Airy functions ---
mp.mp.dps = 50


def resonance(field):
    """Complex energy: decaying on the right, outgoing on the left."""
    s = mp.cbrt(2 * field)

    def condition(energy):
        z = -2 * energy / s**2
        ai = mp.airyai(z)
        return 2 * mp.pi * ai * (mp.airybi(z) + 1j * ai) - s

    start = mp.mpf(-1) / 2
    return mp.findroot(condition, (start, start * mp.mpf("1.001")))


fields = [mp.mpf("0.01"), mp.mpf("0.02"), mp.mpf("0.04")]
energies = [resonance(f) for f in fields]
shifts = [mp.re(e) + mp.mpf(1) / 2 for e in energies]
widths = [-2 * mp.im(e) for e in energies]
apparent = [float(-2 * d / f**2) for d, f in zip(shifts, fields)]
for width, shift in zip(widths, shifts):
    assert 0 < width < abs(shift) / 1000
error_ratio = (apparent[1] - alpha_value) / (apparent[0] - alpha_value)
assert 3.8 < error_ratio < 4.4            # error proportional to F^2
extrapolated = (4 * apparent[0] - apparent[1]) / 3
assert abs(extrapolated - alpha_value) < 2e-4   # remaining error is F^4

# --- Worked example and conversions ---
field = float(fields[0])
shift2 = -0.5 * alpha_value * field**2
hartree_ev = physical_constants["Hartree energy in eV"][0]
field_si = physical_constants["atomic unit of electric field"][0]
alpha_si = physical_constants["atomic unit of electric polarizability"][0]

print("ANALYTIC RESULT (atomic units)")
print(f"<psi0|x^2|psi0> = {mean_x2} bohr^2")
print(f"second-order energy coefficient E2 = {energy2} a.u.")
print(f"polarizability alpha = {alpha} = {alpha_value:.4f} a.u.")
print(f"alpha in SI = {alpha_value * alpha_si:.4e} C^2 m^2 J^-1")
print("GRID CHECK")
print(f"half-width of box = {half_box:.1f} bohr, spacing = {h:.2f} bohr")
print(f"lowest level = {levels[0]:.6f} hartree")
print(f"next level (box continuum) = {levels[1]:.6f} hartree")
for point in (1.0, 2.0):
    i = n_side + int(round(point / h))
    print(f"psi1 at x = {point:.0f} bohr: formula {psi1_formula[i]:.5f}, "
          f"grid {psi1_grid[i]:.5f} a.u.")
print(f"largest error of psi1 on grid = {psi1_error:.1e} a.u.")
print(f"alpha from grid Sternheimer solution = {alpha_grid:.5f} a.u.")
print(f"alpha from dipole at F = {weak_field} a.u.: "
      f"{alpha_dipole:.5f} a.u.")
print("CONTINUUM SUM")
print(f"integral of |<k|x|0>|^2 = {closure:.6f} bohr^2")
print(f"alpha from continuum alone = {alpha_continuum:.6f} a.u.")
print(f"upper bound from smallest gap = {alpha_bound:.4f} a.u.")
print("EXACT RESONANCE IN A FINITE FIELD")
for f, a, w in zip(fields, apparent, widths):
    print(f"F = {float(f):.2f} a.u.: -2 shift/F^2 = {a:.5f} a.u., "
          f"width = {float(w):.2e} hartree")
print(f"ratio of errors, F = 0.02 to F = 0.01: {error_ratio:.3f}")
print(f"extrapolated to zero field = {extrapolated:.5f} a.u.")
print("WORKED EXAMPLE")
print(f"field F = {field:.2f} a.u. = {field * field_si:.3e} V/m")
print(f"second-order shift = {shift2:.4e} hartree "
      f"= {shift2 * hartree_ev * 1000:.4f} meV")
print(f"exact resonance shift = {float(shifts[0]):.4e} hartree")
print(f"induced dipole alpha F = {alpha_value * field:.4f} a.u.")
print(f"distance 1/(2F) = {1 / (2 * field):.1f} bohr")
print("all tests passed")
```

It prints:

```
ANALYTIC RESULT (atomic units)
<psi0|x^2|psi0> = 1/2 bohr^2
second-order energy coefficient E2 = -5/8 a.u.
polarizability alpha = 5/4 = 1.2500 a.u.
alpha in SI = 2.0610e-41 C^2 m^2 J^-1
GRID CHECK
half-width of box = 16.0 bohr, spacing = 0.02 bohr
lowest level = -0.499950 hartree
next level (box continuum) = 0.019277 hartree
psi1 at x = 1 bohr: formula -0.36788, grid -0.36790 a.u.
psi1 at x = 2 bohr: formula -0.40601, grid -0.40605 a.u.
largest error of psi1 on grid = 4.5e-05 a.u.
alpha from grid Sternheimer solution = 1.25015 a.u.
alpha from dipole at F = 0.001 a.u.: 1.25018 a.u.
CONTINUUM SUM
integral of |<k|x|0>|^2 = 0.500000 bohr^2
alpha from continuum alone = 1.250000 a.u.
upper bound from smallest gap = 2.0000 a.u.
EXACT RESONANCE IN A FINITE FIELD
F = 0.01 a.u.: -2 shift/F^2 = 1.25138 a.u., width = 1.10e-29 hartree
F = 0.02 a.u.: -2 shift/F^2 = 1.25561 a.u., width = 3.23e-15 hartree
F = 0.04 a.u.: -2 shift/F^2 = 1.27411 a.u., width = 5.38e-08 hartree
ratio of errors, F = 0.02 to F = 0.01: 4.061
extrapolated to zero field = 1.24997 a.u.
WORKED EXAMPLE
field F = 0.01 a.u. = 5.142e+09 V/m
second-order shift = -6.2500e-05 hartree = -1.7007 meV
exact resonance shift = -6.2569e-05 hartree
induced dipole alpha F = 0.0125 a.u.
distance 1/(2F) = 50.0 bohr
all tests passed
```
